Triangular-Well Levels in a Channel under a High Finite Oxide Barrier

An electron in an inversion layer is held against the gate oxide by the surface field. The simplest model gives the oxide an infinite barrier, so that the wave function vanishes at the interface. This problem finds what a high but finite barrier does to the levels and to the position of the charge.

**Model and conventions.** The channel fills z > 0, the oxide z < 0. Gaussian units are used. The envelope function ψ(z) may be taken real and obeys

−(ħ²/2) d/dz [(1/m) dψ/dz] + V(z)ψ = Eψ,

with m = m_c in the channel and m = m_ox in the oxide. In the channel V = Fz, where F = eℰ > 0 is the magnitude of the force that drives the electron toward the oxide. In the oxide V = V_b, a constant measured from the channel band edge at z = 0. The oxide is taken as infinitely thick, the interface as abrupt, and ψ as continuous. Only bound states with 0 < E < V_b are considered.

**(a) Replace the oxide by a boundary condition on the channel wave function, and give its geometrical meaning.**

Integrate the wave equation from z = −η to z = +η. The term (V − E)ψ is finite, so its integral vanishes as η → 0. What remains is

ψ'(0−)/m_ox = ψ'(0+)/m_c.

In the oxide the equation reads ψ'' = κ_E²ψ, with

κ_E = √[2m_ox(V_b − E)]/ħ.

The solution that decays for z → −∞ is ψ = ψ(0) exp(κ_E z), so ψ'(0−) = κ_E ψ(0). Inserting this in the matching condition gives

ψ(0) = λ_E ψ'(0+),  λ_E = (m_ox/m_c)/κ_E.

The tangent to the channel wave function at the interface is ψ(0) + zψ'(0+) = (λ_E + z)ψ'(0+). It reaches zero at z = −λ_E. The oxide therefore acts through an extrapolation length. In general this is not the decay length of the density in the oxide, 1/(2κ_E); the two agree only for m_ox = m_c/2.

For a high barrier E may be dropped beside V_b:

κ = √(2m_oxV_b)/ħ,  λ = (m_ox/m_c)/κ = ħ√m_ox/(m_c√(2V_b)).

At fixed V_b and m_c, a heavier oxide mass gives a larger λ although the wave decays faster. The slope just inside the oxide is m_ox/m_c times the channel slope, and this factor outweighs the growth of κ as √m_ox.

**(b) For any smooth confining potential V(z) in the channel, relate the change of a level to the slope of its hard-wall wave function.**

Let ψ₀ and E₀ belong to the hard wall, ψ₀(0) = 0, with ψ₀ normalized. Let ψ and E belong to the finite barrier. In the channel

−(ħ²/2m_c)ψ'' + Vψ = Eψ,
−(ħ²/2m_c)ψ₀'' + Vψ₀ = E₀ψ₀.

Multiply the first by ψ₀, the second by ψ, subtract, and integrate over z > 0. The potential cancels:

(E − E₀)∫ψψ₀ dz = −(ħ²/2m_c)∫(ψ₀ψ'' − ψψ₀'') dz.

The last integrand is the derivative of ψ₀ψ' − ψψ₀'. This vanishes at infinity, and at z = 0 it equals −ψ(0)ψ₀'(0). Its integral is therefore +ψ(0)ψ₀'(0), and

(E − E₀)∫ψψ₀ dz = −(ħ²/2m_c)ψ(0)ψ₀'(0).

So far nothing has been approximated. Now use ψ(0) = λ_Eψ'(0+). The right side already contains one factor λ_E, so to first order ψ may be replaced elsewhere by ψ₀, the overlap by 1, and λ_E by λ:

E − E₀ = −λ(ħ²/2m_c)[ψ₀'(0)]².

**(c) Express the slope through the force, and find the levels of the triangular well to first order.**

Multiply the hard-wall equation by ψ₀' and integrate over the channel:

−(ħ²/2m_c)∫ψ₀'ψ₀'' dz + ∫(V − E₀)ψ₀ψ₀' dz = 0.

Since ψ₀'ψ₀'' = ½(ψ₀'²)', the first term equals +(ħ²/4m_c)[ψ₀'(0)]². In the second, ψ₀ψ₀' = ½(ψ₀²)'. Integration by parts gives −½∫V'ψ₀² dz, because ψ₀ vanishes at both ends. Hence

(ħ²/2m_c)[ψ₀'(0)]² = ⟨V'⟩,

where the average is over the hard-wall state. With (b),

E − E₀ = −λ⟨V'⟩.

The hard wall must balance the mean force on the electron. Letting the wall recede by λ lowers the energy by force times distance.

For V = Fz the mean force is F in every level. The hard-wall levels follow from the scaling z = ℓu, with

ℓ = (ħ²/2m_cF)^(1/3),  ħ²/(2m_cℓ²) = Fℓ.

Division by Fℓ turns the equation into d²ψ/du² = (u − ε)ψ, where ε = E/(Fℓ). Its decaying solution is the Airy function Ai(u − ε). If −a_n are the zeros of Ai, the hard wall requires ε = a_n. To first order, then,

E_n = a_nFℓ − Fλ,  λ = (m_ox/m_c)/κ.

To this order the lowering is the force times the penetration length, the same for every n.

**(d) Find the next correction, and state when the first-order result fails.**

Write ε = a_n − x and δ = λ/ℓ. The boundary condition of (a) becomes

Ai(−a_n + x)/Ai'(−a_n + x) = λ_E/ℓ.

From Ai''(w) = w Ai(w) follows Ai'''(w) = Ai(w) + w Ai'(w). At w = −a_n, where Ai = 0, write A = Ai'(−a_n). Then Ai'' = 0 and Ai''' = −a_nA, so

Ai(−a_n + x) = A(x − a_nx³/6 + …),
Ai'(−a_n + x) = A(1 − a_nx²/2 + …).

Their ratio is x + (1/2 − 1/6)a_nx³ + … = x + a_nx³/3 + ….

On the right side, λ_E = λ(1 − E/V_b)^(−1/2) = λ(1 + E/2V_b + …). The definition of λ gives 1/V_b = 2m_c²λ²/(ħ²m_ox). With E = εFℓ and Fℓ = ħ²/(2m_cℓ²),

E/V_b = ε(m_c/m_ox)δ².

The two sides together give, through third order,

x + a_nx³/3 = δ + a_n(m_c/2m_ox)δ³.

Replacing x³ by δ³ and multiplying x by Fℓ,

E₀ − E = Fλ[1 + a_nδ²(m_c/2m_ox − 1/3) + …].

The second-order term is absent. The positive part of the correction comes from the lower barrier seen at energy E. The negative part comes from the curvature of the wave function near the interface. At this order they cancel for m_ox = 1.5m_c.

The result needs a_nδ² ≪ 1 and E ≪ V_b. It therefore fails for high n, strong fields and light channel masses: at fixed oxide constants δ varies as F^(1/3)m_c^(−2/3).

The second-order term vanishes for every level because the potential is linear; for other potentials it need not vanish. To see this, put a hard wall at z = −L and continue V smoothly to it. There ψ = 0, so ψ'' = 0 as well. Hence ψ(0) = Lψ'(−L) + O(L³) and ψ'(0) = ψ'(−L) + O(L²), so that ψ(0)/ψ'(0) = L + O(L³). Through second order the oxide is thus a hard wall moved by L = λ, and

E = E₀ − λ⟨V'⟩ + ½Cλ²,

where C is the second derivative of the hard-wall level with respect to L at L = 0. For V = Fz, the coordinate z' = z + L turns V into Fz' − FL. The level shifts by −FL and C = 0. In a well bent by its own charge, C need not vanish.

**(e) How far does the charge move, how much of it enters the oxide, and what does this mean for the capacitance?**

Hold the flat oxide barrier fixed and vary F. The Hamiltonian then depends on F through Fz in the channel alone, so the Hellmann–Feynman theorem gives

dE/dF = ∫₀^∞ zψ² dz = z̄,

with ψ normalized over channel and oxide. Since ℓ varies as F^(−1/3), E₀ varies as F^(2/3), while λ does not depend on F. Therefore

z̄ = 2E₀/(3F) − λ

to first order. The charge moves toward the gate by the same length λ.

The probability in the oxide is ψ(0)²/(2κ). By (c), [ψ₀'(0)]² = 2m_cF/ħ² = 1/ℓ³, so ψ(0)² = λ²/ℓ³ to leading order. With 1/κ = λm_c/m_ox,

P_ox = (m_c/2m_ox)(λ/ℓ)³.

The centroid shift is of first order and the oxide probability of third order. Most of the shift is a rearrangement inside the channel.

Treat the inversion charge Q per area as a sheet at z̄. The potential drop between interface and sheet contains 4πQz̄/ε_s, with ε_s the channel permittivity. The shift contributes −4πQλ/ε_s. Because λ does not depend on Q, its contribution to the inverse capacitance is −4πλ/ε_s. A layer of SiO2 of thickness t contributes 4πt/ε_ox, so the equivalent oxide thickness falls by

Δt = λε_ox/ε_s.

This is the centroid part. The capacitance associated with the finite density of states is a separate contribution.

**(f) Evaluate the result for electrons in silicon (100) under a thin SiO2 interlayer and HfO2.**

The inputs are chosen model values of typical size; their digits fix the arithmetic and do not express measured accuracy. The normal mass is 0.916 m₀ for the two valleys with their long axis along z. The interlayer has mass 0.5 m₀, barrier 3.1 eV and thickness 0.8 nm. It touches the channel, so its constants enter λ. The mean field is 1 MV/cm, or F = 0.1 eV/nm.

With ħ²/2m₀ = 0.0381 eV nm²,

κ = √(0.5 × 3.1/0.0381) = 6.38 nm⁻¹,
λ = (0.5/0.916) × 0.1568 nm = 0.0856 nm,
ℓ = [0.0381/(0.916 × 0.1)]^(1/3) = 0.7465 nm,
Fλ = 0.1 eV/nm × 0.0856 nm = 8.56 meV.

The lowest hard-wall level is 2.338 × 0.1 × 0.7465 eV = 174.5 meV. First order puts it at 165.97 meV. Diagonalizing the two-region Hamiltonian on a grid gives 165.83 meV.

For n = 1, 2, 3 the grid lowerings are 8.71, 8.83 and 8.94 meV. The first-order value is too small by 1.7 percent of the grid value for n = 1 and by 4.2 percent for n = 3. The formula of (d) gives 8.71, 8.83 and 8.92 meV, which accounts for nearly all of the difference.

The mass dependence can be seen at a barrier ten times higher, with F and m_c held fixed. For oxide masses 0.125, 0.5 and 1 m₀ the lowest level falls by 1.357, 2.711 and 3.830 meV. Successive ratios are close to 2 and √2, as λ ∝ √m_ox requires.

The centroid moves from 1.164 to 1.076 nm, a shift of 0.088 nm against λ = 0.086 nm. For charge held in this one level, the equivalent oxide thickness falls by 0.0856 × 3.9/11.7 = 0.029 nm; part (g) gives the change once the side valleys are occupied. About 0.15 percent of the probability lies in the oxide.

Without the interlayer, HfO2 with rough values 0.15 m₀ and 1.5 eV would touch the silicon. Since λ ∝ √(m_ox/V_b), the first-order lowering at the same F would change by the factor √[(0.15/1.5)/(0.5/3.1)] = 0.79, to about 6.7 meV. Exact matching gives 7.1 meV, against 8.7 meV with the interlayer. In this parameter set the lower barrier gives the smaller shift, because of its light mass.

**(g) Which assumptions does a real gate stack break, and by how much do they move the numbers?**

*Bending of the well.* Take a depletion field of 0.3 MV/cm and an inversion field of 1.4 MV/cm at the surface, which corresponds to 9.1 × 10¹² electrons per cm². With one subband occupied, the mean field is 0.3 + 1.4/2 = 1 MV/cm: averaged over its own distribution, the charge feels half its surface field. The self-consistent hard-wall level is 216.8 meV instead of 174.5 meV. With that potential frozen, the finite barrier lowers it by 9.12 meV, 6.6 percent more than λ⟨V'⟩. Here C = −0.098 eV/nm², and the second-order formula gives 8.92 meV. At ten times the barrier the excess over first order is 1.6 percent.

If the potential may follow the charge at fixed density, the lowering is larger. Through second order the oxide acts as a hard wall at z = −λ, so the whole self-consistent solution moves by λ toward the gate. Almost no charge lies between z = −λ and z = 0, so over this distance the band edge rises by the surface force times λ. Measured from the band edge at the interface, the level therefore falls by 0.17 eV/nm × 0.0856 nm, about 15 meV.

*Field in the oxide.* The surface field of 1.7 MV/cm gives 1.7 × 11.7/3.9 = 5.1 MV/cm in the interlayer, below a rough breakdown strength of 10 MV/cm. The corresponding force F_ox makes the barrier fall toward the gate. In the oxide the ratio s = ψ'/ψ obeys s' + s² = q², with q² = κ² + 2m_oxF_oxz/ħ². For slowly varying q, s ≈ q − q'/(2q). At z = 0, q' = m_oxF_ox/(ħ²κ), and with ħ²κ² = 2m_oxV_b this gives s = κ[1 − F_ox/(4κV_b)]. Thus λ grows by the fraction F_ox/(4κV_b) = 0.51/(4 × 6.38 × 3.1) = 0.0064, which adds 0.055 meV. Diagonalization gives 0.061 meV.

*Finite layers.* Putting 2 nm of HfO2 behind the tilted interlayer changes the level by less than 0.1 μeV. This is helped by κ/m being nearly equal in the two oxides; for HfO2 masses from 0.08 to 0.5 m₀ the change reaches 0.3 μeV, still negligible. A WKB estimate without prefactor, with all the charge in the lowest triangular-well level, gives a tunnelling width near 10⁻⁹ eV and a leakage of about 3 A/cm². The leakage matters for a device, but the width is negligible beside the level shift.

*Oxide band structure.* If the oxide mass falls with depth below the oxide band edge, and is m_ox(1 − V_b/E_g) at the depth V_b, with a rough gap E_g = 9 eV, λ is multiplied by √(1 − 3.1/9) = 0.81. The first-order lowering becomes 6.9 meV.

*Image force.* Silicon has the larger permittivity, so an electron near a simple Si/SiO2 interface is repelled by its image, with potential e²(ε_s − ε_ox)/[4ε_s(ε_s + ε_ox)z]. Averaged over the hard-wall ground state, this raises the level by 17 meV, twice the lowering sought. To first order in the image force, it also reduces the mean force by 31 percent, which by (c) would bring the shift down to about 5.9 meV. First order overstates this: the hard-wall well solved with the full 1/z term gives 27 percent and 6.3 meV, and capping the potential at a distance of 0.02 to 0.3 nm from the interface gives lowerings from 5.9 to 7.0 meV. This is a single-electron estimate. It omits exchange and correlation, as well as the HfO2 and the gate. It also omits the rounding of the 1/z potential at the interface, which is needed once ψ(0) is not zero.

*Side valleys and temperature.* The other four valleys have normal mass 0.19 m₀. With the same oxide constants λ = 0.413 nm, and first order gives a lowering of 41 meV. The grid gives 40 meV. The separation between the lowest levels of the two sets falls from 120 to 89 meV. At 300 K, with the density fixed and six triangular-well subbands included, the share in the lowest subband falls from 87 to 74 percent. Both shares are too high for the self-consistent well: the side-valley states reach farther from the interface, where the inversion charge screens the field, so their levels lie closer to the lowest one. In the self-consistent well at 300 K the share falls from 75 to 63 percent and the separation from 95 to 73 meV. The single occupied subband assumed above is therefore a simplification at 300 K. The fall in the share also depends on an uncertain assumption: if the large in-plane wavevector of the side valleys is conserved in the oxide, it increases κ, and the first-order lowering of their lowest level is 22 meV instead of 41 meV. The capacitance is affected too. In the self-consistent well at 300 K and fixed depletion field, take the derivative of the Fermi level, measured from the band edge at the interface, with respect to Q; it includes the redistribution among subbands. Its change corresponds to 0.045 nm of equivalent oxide, or 0.034 nm with the wavevector conserved, instead of the 0.029 nm of (f).

For a real stack of this kind, the parameters are rough and a graded or rough interface is outside the model. The grid confirms the first-order formula to a few percent for the low levels of the triangular well. For the device, the estimates above support a lowering of the order of 10 meV for the lowest level, measured from the band edge at the interface, not a value good to a few percent. The numerical output gives the individual values.

Calculated quantities

```
masses Si normal, Si light, SiO2, HfO2: 0.916, 0.19, 0.5, 0.15 m0
barriers SiO2, HfO2: 3.1, 1.5 eV
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
thickness SiO2, HfO2: 0.8, 2.0 nm
depletion, inversion field: 0.30, 1.40 MV/cm
mean, surface field: 1.00, 1.70 MV/cm
field in SiO2, HfO2: 5.10, 0.99 MV/cm
inversion density: 9.052e+12 cm^-2
inversion charge: 1.450 uC/cm2
hbar^2/(2 m0): 0.038100 eV nm^2
kappa: 6.3783 nm^-1
1/kappa: 0.1568 nm
mass ratio m_ox/m_c: 0.5459
penetration length lambda: 0.0856 nm
Airy length ell: 0.7465 nm
lambda/ell: 0.1146
first-order lowering: 8.558 meV
n=1: Airy number a_n: 2.33811
n=1: hard wall, first order, grid: 174.531, 165.973, 165.825 meV
n=1: lowering grid, third order: 8.706, 8.711 meV
n=2: Airy number a_n: 4.08795
n=2: hard wall, first order, grid: 305.151, 296.593, 296.321 meV
n=2: lowering grid, third order: 8.830, 8.826 meV
n=3: Airy number a_n: 5.52056
n=3: hard wall, first order, grid: 412.090, 403.532, 403.154 meV
n=3: lowering grid, third order: 8.936, 8.920 meV
lowering at 10 Vb, m_ox=0.125, 0.5, 1 m0: 1.357, 2.711, 3.830 meV
centroid hard, finite: 1.1635, 1.0755 nm
EOT reduction lambda*eps_ox/eps_s: 0.0285 nm
probability in oxide: 0.1452 percent
self-consistent hard-wall level: 216.803 meV
self-consistent mean force: 0.10000 eV/nm
bent-well curvature C: -0.09805 eV/nm^2
bent-well lowering, grid: 9.122 meV
bent-well lowering, second order: 8.917 meV
bent-well first-order error at Vb, 10 Vb: 6.59, 1.56 percent
extra lowering, oxide tilt: 0.0612 meV
tilt formula: 0.0552 meV
extra lowering, HfO2 behind: -0.057 micro-eV
WKB transmission: 5.12e-08
WKB level width: 1.28e-09 eV
WKB leakage estimate: 2.83e+00 A/cm2
SiO2 gap for energy-dependent mass: 9.0 eV
lowering with that mass: 6.929 meV
image-force rise of level 1: 17.21 meV
image reduction of mean force: 31.1 percent
side valley lambda, ell: 0.4126, 1.2610 nm
side valley hard, grid: 294.84, 254.85 meV
side first-order lowering: 41.26 meV
same, conserved wavevector: 22.45 meV
temperature, kT: 300 K, 25.85 meV
lowest-subband share, hard wall: 87.4 percent
lowest-subband share, finite: 74.1 percent
```
